# Rode Iteration and Inelastic In-Scattering in a Quantum-Well MOS Channel: a numerical check

```python
"""Rode iteration for the low-field mobility of a quantum-well MOS channel.

Result under test: with f = f0 + e F f0'(E) L(E) cos(theta), the linearized
Boltzmann equation for phonons of energy HW is
    nu(E) L(E) = v(E) + K_up(E) L(E+HW) + K_down(E) L(E-HW).
Iterating from L = 0 gives first the out-scattering-only relaxation-time
approximation (RTA), L = v/nu, and finally the full solution.
f0: Fermi function; L: vector mean free path; v: speed; nu: loss
coefficient of the linearized equation, so that an electron leaves its state
at the rate nu*(1-f0) (elastic part of nu: momentum-relaxation rate);
K: cosine-weighted phonon parts of nu.
Internal units: eV, nm, ps; h2m means hbar^2/m in eV nm^2.
Material numbers are rough typical values for an InGaAs-like channel.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import expit

HBAR = sc.hbar / sc.e * 1e12
H2M0 = sc.hbar**2 / sc.m_e / sc.e * 1e18
COUL = sc.e / sc.epsilon_0 * 1e9          # e^2/eps0 in eV nm
KB = sc.k / sc.e

MASS, WIDTH, HW = 0.05, 10.0, 0.033       # m0, nm, eV
KSTAT, KINF = 13.9, 11.6                  # static, optical permittivity
DEFPOT, STIFF_GPA, SOUND = 8.0, 100.0, 4.3  # eV, GPa, nm/ps
STIFF = STIFF_GPA * 1e9 / sc.e * 1e-27    # eV/nm^3
TEMP, DENS = 300.0, 0.01                  # K, nm^-2 (= 1e12 cm^-2)
H2M = H2M0 / MASS


def slab_factor(x):
    """Coulomb form factor of the lowest infinite-well state, x = q*WIDTH."""
    p = 4 * np.pi**2
    return (3*x + 2*p/x + 2*p**2*np.expm1(-x)/(x**2*(p + x**2))) / (p + x**2)


def surface_factor(x):
    """Average of exp(-q z) over the same state, z from the interface."""
    return -np.expm1(-x) / x * 4*np.pi**2 / (x**2 + 4*np.pi**2)


def lo_coupling(q):
    """Area times squared matrix element of the polar phonon, eV^2 nm^2."""
    return COUL*HW/2*(1/KINF - 1/KSTAT)*slab_factor(q*WIDTH)/(2*q)


def angles(count):
    return (np.arange(count) + 0.5) * np.pi / count


def pair_coupling(e_low, coupling, h2m, count):
    """Coupling against angle between the shells e_low and e_low + HW."""
    k1 = np.sqrt(2*e_low/h2m)[..., None]
    k2 = np.sqrt(2*(e_low + HW)/h2m)[..., None]
    c = np.cos(angles(count))
    return coupling(np.sqrt(k1**2 + k2**2 - 2*k1*k2*c)), c


def elastic_rate(k, spectrum, h2m):
    """Momentum-relaxation rate of an elastic scatterer, 1/ps."""
    th = angles(400)
    q = 2*k[..., None]*np.sin(th/2)
    return (spectrum(q)*(1 - np.cos(th))).mean(-1)/(h2m*HBAR)


def fermi_level(temp, dens, h2m):
    kt = KB*temp
    return kt*np.log(np.expm1(dens*np.pi*h2m/kt))


def solve(temp=TEMP, dens=DENS, h2m=H2M, coupling=lo_coupling,
          extra=None, nodes=24, count=400):
    kt, dos = KB*temp, 1/(np.pi*h2m)
    mu = fermi_level(temp, dens, h2m)
    levels = int((max(mu, 0) + 32*kt)/HW) + 2
    x, w = np.polynomial.legendre.leggauss(nodes)
    s, w = (x + 1)/2, w/2
    energy = HW*s[:, None]**2 + HW*np.arange(levels)
    weight = (2*s*HW*w)[:, None]
    k = np.sqrt(2*energy/h2m)
    vel = h2m*k/HBAR
    occ, emp = expit((mu - energy)/kt), expit((energy - mu)/kt)
    emp_up = expit((energy + HW - mu)/kt)
    bose = 1/np.expm1(HW/kt)
    pot, c = pair_coupling(energy, coupling, h2m, count)
    pref = 1/(h2m*HBAR)
    up = pref*bose*emp_up/emp
    down = pref*(bose + 1)*emp[:, :-1]/emp[:, 1:]
    flat, cosine = pot.mean(-1), (pot*c).mean(-1)
    r_up, k_up = up*flat, up*cosine
    r_dn, k_dn = np.zeros_like(r_up), np.zeros_like(r_up)
    r_dn[:, 1:], k_dn[:, 1:] = down*flat[:, :-1], down*cosine[:, :-1]
    acoustic = pref*DEFPOT**2*kt/STIFF*1.5/WIDTH
    nu = r_up + r_dn + acoustic
    if extra is not None:
        nu = nu + elastic_rate(k, extra, h2m)
    slope = occ*emp/kt

    def step(path):
        gain = np.zeros_like(path)
        gain[:, :-1] += k_up[:, :-1]*path[:, 1:]
        gain[:, 1:] += k_dn[:, 1:]*path[:, :-1]
        return (vel + gain)/nu

    def mobility(path):                    # cm^2/Vs
        return 0.01*dos/dens*np.sum(weight*slope*vel*path)/2

    path, history = np.zeros_like(vel), []
    for _ in range(3000):
        new = step(path)
        history.append(mobility(new))
        change = np.max(np.abs(new - path))/np.max(np.abs(new))
        path = new
        if change < 1e-12:
            break
    assert change < 1e-12
    return dict(mu=mu, kt=kt, dos=dos, energy=energy, weight=weight, vel=vel,
                occ=occ, slope=slope, r_up=r_up, r_dn=r_dn, k_up=k_up,
                k_dn=k_dn, nu=nu, path=path, step=step, mobility=mobility,
                history=history, rta=history[0], rode=history[-1],
                acoustic=acoustic, bose=bose)


base = solve()
E, NU, PATH, VEL = (base[n] for n in ("energy", "nu", "path", "vel"))
KT, MU, BOSE = base["kt"], base["mu"], base["bose"]

# --- form factors from the well density by quadrature
z = (np.arange(800) + 0.5)*WIDTH/800
rho = 2/WIDTH*np.sin(np.pi*z/WIDTH)**2
dz = WIDTH/800
qz = (np.arange(1200) + 0.5)*0.005
fourier = np.cos(np.outer(qz, z - WIDTH/2)) @ rho*dz
for q in (0.1, 0.25, 0.6):
    projected = np.sum(fourier**2/(q**2 + qz**2))*0.005/np.pi
    assert abs(projected/(slab_factor(q*WIDTH)/(2*q)) - 1) < 1e-4
    assert abs(np.sum(rho*np.exp(-q*z))*dz/surface_factor(q*WIDTH)-1) < 1e-4
assert abs(np.sum(rho**2)*dz*WIDTH/1.5 - 1) < 1e-6

# --- electron density, and compressibility used for screening
assert abs(base["dos"]*np.sum(base["weight"]*base["occ"])/DENS - 1) < 1e-7
dn = 1e-6
inverse = (fermi_level(TEMP, DENS+dn, H2M)
           - fermi_level(TEMP, DENS-dn, H2M))/(2*dn)
compress = base["dos"]*expit(MU/KT)
assert abs(inverse*compress - 1) < 1e-5

# --- linearized operator against the nonlinear collision integral in k space
e0 = 0.05


def trial(e):
    return 100*e/(e + 0.05)


def fermi(e):
    return expit((MU - e)/KT)


def fermi_slope(e):
    return -fermi(e)*(1 - fermi(e))/KT


h, sigma = 0.0004, 0.0005
kx = (np.arange(-900, 900) + 0.5)*h
ky = (np.arange(900) + 0.5)*h
KX, KY = np.meshgrid(kx, ky, indexing="ij")
k0 = np.sqrt(2*e0/H2M)
EP = H2M*(KX**2 + KY**2)/2
COSP = KX/np.hypot(KX, KY)
POT = lo_coupling(np.hypot(KX - k0, KY))


def narrow(e):
    return np.exp(-e**2/(2*sigma**2))/(sigma*np.sqrt(2*np.pi))


lower, higher = narrow(e0 - EP - HW), narrow(EP - e0 - HW)
leave = (BOSE + 1)*lower + BOSE*higher
enter = BOSE*lower + (BOSE + 1)*higher


def collision(force):
    f = fermi(e0) + force*fermi_slope(e0)*trial(e0)
    fp = fermi(EP) + force*fermi_slope(EP)*trial(EP)*COSP
    flow = POT*(enter*fp*(1 - f) - leave*f*(1 - fp))
    return 2*np.sum(flow)*h*h/(2*np.pi*HBAR)


force = 1e-5
brute = (collision(force) - collision(-force))/(2*force)
reduced = 0.0
for e_low, e_new, quanta in ((e0, e0+HW, BOSE), (e0-HW, e0-HW, BOSE+1)):
    pot, c = pair_coupling(np.array(e_low), lo_coupling, H2M, 400)
    rate = quanta*(1 - fermi(e_new))/(1 - fermi(e0))/(H2M*HBAR)
    reduced -= fermi_slope(e0)*rate*(pot.mean()*trial(e0)
                                     - (pot*c).mean()*trial(e_new))
assert abs(brute/reduced - 1) < 5e-3

# --- symmetry of the kernel, positivity, contraction and its error bound
sym_a = (base["slope"]*base["k_up"])[:, :-1]
sym_b = (base["slope"]*base["k_dn"])[:, 1:]
assert np.allclose(sym_a, sym_b, rtol=1e-8, atol=0)
assert np.all(base["k_up"] > 0) and np.all(base["k_dn"][:, 1:] > 0)
contraction = np.max((np.abs(base["k_up"]) + np.abs(base["k_dn"]))/NU)
assert contraction < 1
partial = np.zeros_like(PATH)
for j in range(1, 9):
    partial = base["step"](partial)
    assert np.max(np.abs(PATH - partial)) <= contraction**j*np.max(PATH)
assert np.all(np.diff(base["history"][:12]) > 0)

# --- direct solution of every energy ladder
size = E.shape[1]
matrix = np.zeros((E.shape[0], size, size))
i = np.arange(size)
matrix[:, i, i] = NU
matrix[:, i[:-1], i[1:]] = -base["k_up"][:, :-1]
matrix[:, i[1:], i[:-1]] = -base["k_dn"][:, 1:]
direct = np.linalg.solve(matrix, VEL[..., None])[..., 0]
assert np.max(np.abs(direct/PATH - 1)) < 1e-8
direct_mobility = base["mobility"](direct)
fine = solve(nodes=48, count=800)
assert abs(fine["rode"]/base["rode"] - 1) < 1e-6

# --- random walk: mean displacement along the initial direction
row = 12
pot, _ = pair_coupling(E[row], lo_coupling, H2M, 400)
cdf = np.cumsum(pot, axis=1)
cdf /= cdf[:, -1:]
table = (cdf + np.arange(size)[:, None]).ravel()
theta = angles(400)
rng = np.random.default_rng(7)
walkers = 60000
level = np.ones(walkers, dtype=int)
heading, shift = np.zeros(walkers), np.zeros(walkers)
for _ in range(70):
    rate = NU[row, level]
    shift += VEL[row, level]/rate*rng.exponential(size=walkers)*np.cos(heading)
    u = rng.random(walkers)*rate
    r1 = base["r_up"][row, level]
    r2 = r1 + base["r_dn"][row, level]
    rise, fall = u < r1, (u >= r1) & (u < r2)
    pair = np.where(rise, level, np.maximum(level - 1, 0))
    pick = np.searchsorted(table, pair + rng.random(walkers)) - 400*pair
    turn = theta[np.clip(pick, 0, 399)]*rng.choice([-1, 1], walkers)
    heading = np.where(rise | fall, heading + turn,
                       2*np.pi*rng.random(walkers))
    level = np.clip(level + rise.astype(int) - fall.astype(int), 0, size - 1)
walk, walk_err = shift.mean(), shift.std()/np.sqrt(walkers)
assert abs(walk - PATH[row, 1]) < 4.5*walk_err
assert PATH[row, 1] - VEL[row, 1]/NU[row, 1] > 8*walk_err

# --- the sign of the correction follows the angular shape of the coupling
isotropic = solve(coupling=lambda q: 0.005 + 0*q)
rising = solve(coupling=lambda q: 0.02*q)
assert abs(isotropic["rode"]/isotropic["rta"] - 1) < 1e-10
assert rising["rode"] < rising["rta"]

# --- sizes of neglected effects
e1 = H2M/2*(np.pi/WIDTH)**2
tail = base["weight"]*base["slope"]
mean_e = np.sum(tail*E**2)/np.sum(tail*E)
alpha = 1.2                               # rough nonparabolicity, 1/eV
mass_factor = 1 + 2*alpha/(1 + 2*alpha*e1)*mean_e
heavy = solve(h2m=H2M/mass_factor)
q_screen = COUL*compress/(2*KINF)
screened = solve(coupling=lambda q: lo_coupling(q)
                 / (1 + q_screen*slab_factor(q*WIDTH)/q)**2)
K_OX, K_OX_INF, HW_OX = 20.0, 5.0, 0.02   # rough high-k oxide
N_IT, ROUGH, CORR = 0.005, 0.3, 5.0       # nm^-2, nm, nm
ALLOY, CELL, FRAC = 0.5, 0.0506, 0.53     # eV, nm^3, composition
q_gate = COUL*compress/(KSTAT + K_OX)
bose_ox = 1/np.expm1(HW_OX/KT)


def charge(q):
    return N_IT*(COUL*surface_factor(q*WIDTH)
                 / ((KSTAT + K_OX)*(q + q_gate)))**2


def roughness(q):
    return (2*e1*ROUGH/WIDTH)**2*np.pi*CORR**2*np.exp(-(q*CORR)**2/4)


def alloy(q):
    return FRAC*(1 - FRAC)*ALLOY**2*CELL*1.5/WIDTH + 0*q


def remote(q):
    return (COUL*HW_OX/(2*q)*(1/(KINF + K_OX_INF) - 1/(KINF + K_OX))
            * surface_factor(q*WIDTH)**2*(2*bose_ox + 1))


def everything(q):
    return charge(q) + roughness(q) + alloy(q) + remote(q)


second = np.logaddexp(0, (MU - 3*e1)/KT)/np.logaddexp(0, MU/KT)
dipole = quad(lambda y: 2/WIDTH*np.sin(np.pi*y/WIDTH)
              * np.sin(2*np.pi*y/WIDTH)*y, 0, WIDTH)[0]
assert abs(dipole/(-16*WIDTH/(9*np.pi**2)) - 1) < 1e-8
gate_field = COUL*DENS/KSTAT              # V/nm
mixing = abs(dipole)*gate_field/(3*e1)
mean_path = np.sum(tail*VEL*PATH)/np.sum(tail*VEL)
mean_rate = np.sum(tail*E*NU)/np.sum(tail*E)
q_lo = np.sqrt(2*HW/H2M)
plasmon = np.sqrt(H2M*DENS*COUL*q_lo/(2*KINF))

print(f"mass {MASS} m0, well {WIDTH} nm, phonon {HW} eV")
print(f"permittivity static {KSTAT}, optical {KINF}")
print(f"deformation potential {DEFPOT} eV, stiffness {STIFF_GPA} GPa")
print(f"temperature {TEMP} K, density {DENS*1e14:.1e} cm^-2")
print(f"Fermi level above subband {MU:.4f} eV, kT {KT:.5f} eV")
print(f"phonon number {BOSE:.4f}, acoustic rate {base['acoustic']:.4f} 1/ps")
print("ladder: E eV, nu 1/ps, RTA path nm, Rode path nm")
for n in range(5):
    print(f"  {E[row,n]:.4f} {NU[row,n]:.3f} "
          f"{VEL[row,n]/NU[row,n]:.2f} {PATH[row,n]:.2f}")
print(f"random walk from level 1: {walk:.2f} +- {walk_err:.2f} nm")
print(f"collision test, k-space sum / reduced: {brute/reduced:.5f}")
for j in range(6):
    print(f"iterate {j+1}: mobility {base['history'][j]:.1f} cm2/Vs")
print(f"converged Rode mobility {base['rode']:.1f} cm2/Vs")
print(f"direct ladder solution {direct_mobility:.1f} cm2/Vs")
print(f"Rode/RTA {base['rode']/base['rta']:.4f}")
print(f"RTA error {100*(base['rta']/base['rode']-1):.2f} %")
need = next(j for j, m in enumerate(base["history"])
            if abs(m/base["rode"] - 1) < 1e-3) + 1
print(f"iterates for 0.1 %: {need}; contraction bound {contraction:.4f}")
print(f"isotropic coupling Rode/RTA {isotropic['rode']/isotropic['rta']:.6f}")
print(f"coupling rising as q Rode/RTA {rising['rode']/rising['rta']:.4f}")
print("T K, density cm^-2, RTA and Rode cm2/Vs, ratio")
for t, d in ((200, DENS), (400, DENS), (300, DENS/10)):
    r = solve(temp=t, dens=d)
    print(f"  {t} {d*1e14:.0e} {r['rta']:.0f} {r['rode']:.0f} "
          f"{r['rode']/r['rta']:.4f}")
print("neglected effects, one at a time: RTA, Rode cm2/Vs")
print(f"  static screening {screened['rta']:.0f} {screened['rode']:.0f}")
print(f"  mass x {mass_factor:.3f}: {heavy['rta']:.0f} {heavy['rode']:.0f}")
for name, spectrum in (("interface charge 5e11 cm^-2", charge),
                       ("roughness 0.3 nm, 5 nm", roughness),
                       ("alloy disorder 0.5 eV", alloy),
                       ("remote oxide phonon 0.02 eV", remote),
                       ("these four together", everything)):
    r = solve(extra=spectrum)
    print(f"  {name}: {r['rta']:.0f} {r['rode']:.0f}")
print(f"screening q {q_screen:.3f}, phonon q {q_lo:.3f} 1/nm")
print(f"sheet plasmon formula at phonon q, outside its range: {plasmon:.4f} eV")
print(f"subband gap {3*e1:.3f} eV, second/first population {second:.1e}")
print(f"gate field {gate_field*10:.3f} MV/cm, mixing amplitude {mixing:.3f}")
print(f"level broadening hbar*rate {1000*HBAR*mean_rate:.2f} meV")
print(f"acoustic phonon energy {2000*HBAR*SOUND*np.sqrt(2*mean_e/H2M):.2f} meV")
print(f"average vector mean free path L {mean_path:.1f} nm")
print(f"field with kT gained per path {KT/mean_path*1e4:.2f} kV/cm")
print("verified")
```

It prints:

```
mass 0.05 m0, well 10.0 nm, phonon 0.033 eV
permittivity static 13.9, optical 11.6
deformation potential 8.0 eV, stiffness 100.0 GPa
temperature 300.0 K, density 1.0e+12 cm^-2
Fermi level above subband 0.0435 eV, kT 0.02585 eV
phonon number 0.3870, acoustic rate 0.3964 1/ps
ladder: E eV, nu 1/ps, RTA path nm, Rode path nm
  0.0093 6.190 41.41 82.48
  0.0423 7.571 72.09 134.35
  0.0753 7.368 98.81 197.63
  0.1083 7.805 111.86 256.18
  0.1413 7.816 127.58 321.38
random walk from level 1: 140.38 +- 4.08 nm
collision test, k-space sum / reduced: 0.99995
iterate 1: mobility 4897.3 cm2/Vs
iterate 2: mobility 7469.0 cm2/Vs
iterate 3: mobility 8847.0 cm2/Vs
iterate 4: mobility 9590.3 cm2/Vs
iterate 5: mobility 9995.4 cm2/Vs
iterate 6: mobility 10217.0 cm2/Vs
converged Rode mobility 10491.5 cm2/Vs
direct ladder solution 10491.5 cm2/Vs
Rode/RTA 2.1423
RTA error -53.32 %
iterates for 0.1 %: 12; contraction bound 0.8187
isotropic coupling Rode/RTA 1.000000
coupling rising as q Rode/RTA 0.7852
T K, density cm^-2, RTA and Rode cm2/Vs, ratio
  200 1e+12 8363 16290 1.9477
  400 1e+12 3610 8386 2.3234
  300 1e+11 6437 10849 1.6853
neglected effects, one at a time: RTA, Rode cm2/Vs
  static screening 10800 14407
  mass x 1.163: 3999 8360
  interface charge 5e11 cm^-2: 4620 9442
  roughness 0.3 nm, 5 nm: 4621 9422
  alloy disorder 0.5 eV: 4590 9176
  remote oxide phonon 0.02 eV: 3996 7405
  these four together: 3554 6075
screening q 0.137, phonon q 0.208 1/nm
sheet plasmon formula at phonon q, outside its range: 0.0497 eV
subband gap 0.226 eV, second/first population 4.7e-04
gate field 0.130 MV/cm, mixing amplitude 0.104
level broadening hbar*rate 4.81 meV
acoustic phonon energy 1.84 meV
average vector mean free path L 200.1 nm
field with kT gained per path 1.29 kV/cm
verified
```
